\section{Linear self-interaction error of a core level in TDDFT}

A 1s electron enters the Hartree potential with its own charge. Fock exchange cancels this self-repulsion, whereas local exchange cancels part of it. For a hydrogenic 1s orbital the remainder raises the core level in proportion to the effective charge, and adiabatic time-dependent density-functional theory (TDDFT) transfers the shift to the absorption edge. The result is derived twice below and then evaluated for a model of the N 1s level in NH$_3$.

\subsection{Model, conventions and result}

Hartree atomic units are used, so energies are in hartree unless eV is written. The core orbital is
\begin{equation}
\phi(\mathbf r)=\sqrt{\frac{\zeta^{3}}{\pi}}\;e^{-\zeta r},
\label{eq:orbital}
\end{equation}
where $\zeta$ is the effective charge. One electron of each spin occupies it. The density of one such electron is $n_1=\phi^2$.

The exchange functional is a global hybrid: a fraction $c$ of Fock exchange and a fraction $1-c$ of local spin-density exchange, with $0\le c\le 1$. For one spin channel of density $n_\sigma$ the local part is
\begin{equation}
E_x^{\rm loc}[n_\sigma]=-\frac34\left(\frac6\pi\right)^{1/3}\int n_\sigma^{4/3}\,d^3r .
\label{eq:lsda}
\end{equation}
The following premises hold throughout.
\begin{itemize}
\item The functional contains no correlation term.
\item Exchange between the 1s orbital and the valence orbitals is left out of both the Fock and the local part, so that $n_\sigma=n_1$ in the core.
\item The orbitals are the same for every $c$. The level $\varepsilon(c)$ is the expectation value of the one-particle operator in $\phi$.
\item The final orbital $\phi_a$ is detached: it is moved outward without limit, so that its overlap and its interaction with the molecule vanish. Its energy $\varepsilon_a$ is then the same for every $c$.
\item The response is restricted to the transition $\phi\to\phi_a$.
\end{itemize}
Write $\omega(c)$ for the TDDFT excitation energy. At $c=1$ it is the energy needed to move the electron with all other orbitals frozen. Let $R$ be the energy gained when the other electrons then adapt to the hole. The reference energy is defined as
\begin{equation}
\omega_{\rm ref}=\omega(1)-R .
\label{eq:ref}
\end{equation}
The result to be derived is
\begin{equation}
\varepsilon(c)-\varepsilon(1)=(1-c)\,\kappa\zeta,\qquad
\kappa=\frac58-\frac{27}{64}\left(\frac{6}{\pi^{2}}\right)^{1/3},
\label{eq:result}
\end{equation}
together with
\begin{equation}
\omega(c)=\omega(1)-(1-c)\,\kappa\zeta,\qquad
c^{*}=1-\frac{R}{\kappa\zeta},
\label{eq:edge}
\end{equation}
where $c^{*}$ is the fraction at which $\omega(c^{*})=\omega_{\rm ref}$. Numerically $\kappa=0.2676$. The condition $0\le c^*\le1$ requires $0\le R\le\kappa\zeta$.

\subsection{First derivation: potentials and the response equation}

\paragraph{The operator.} For an electron of spin $\sigma$ the hybrid operator is
\begin{equation}
\hat h(c)=-\tfrac12\nabla^2+v_{\rm ext}+v_{\rm H}+c\,\hat\Sigma_x+(1-c)\,v_x ,
\label{eq:operator}
\end{equation}
where $v_{\rm ext}$ is the potential of the nuclei, $v_{\rm H}$ the Hartree potential of all electrons, $\hat\Sigma_x$ the Fock exchange operator and $v_x$ the local exchange potential. At fixed orbitals the first three terms do not depend on $c$. Subtracting the value at $c=1$ gives
\begin{equation}
\varepsilon(c)-\varepsilon(1)=(1-c)\left[\langle\phi|v_x|\phi\rangle-\langle\phi|\hat\Sigma_x|\phi\rangle\right].
\label{eq:diff}
\end{equation}

\paragraph{The Fock term.} With one 1s electron of spin $\sigma$, the Fock operator acting on $\phi$ gives $-v_1\phi$, where $v_1$ is the electrostatic potential energy due to $n_1$. Hence $\langle\phi|\hat\Sigma_x|\phi\rangle=-J$ with $J=\int n_1v_1\,d^3r$. Poisson's equation for a spherical density reads
\begin{equation}
\frac{d^2(r v_1)}{dr^2}=-4\pi r\,n_1=-4\zeta^3 r\,e^{-2\zeta r}.
\label{eq:poisson}
\end{equation}
The conditions $rv_1\to0$ at the origin and $rv_1\to1$ at large $r$ select
\begin{equation}
v_1(r)=\frac1r-\left(\zeta+\frac1r\right)e^{-2\zeta r}.
\label{eq:v1}
\end{equation}
Averaging over $n_1$ gives
\begin{equation}
\begin{aligned}
J&=4\zeta^3\int_0^\infty\left[r\,e^{-2\zeta r}-(\zeta r^2+r)\,e^{-4\zeta r}\right]dr\\
&=4\zeta^3\left[\frac1{4\zeta^2}-\frac1{32\zeta^2}-\frac1{16\zeta^2}\right]=\frac58\,\zeta .
\end{aligned}
\label{eq:J}
\end{equation}

\paragraph{The local term.} The functional derivative of Eq.~\eqref{eq:lsda} is
\begin{equation}
v_x=-\left(\frac{6n_\sigma}{\pi}\right)^{1/3}.
\label{eq:vx}
\end{equation}
Let $X=-\langle\phi|v_x|\phi\rangle$. With $n_\sigma=n_1$,
\begin{equation}
\begin{aligned}
X&=\left(\frac6\pi\right)^{1/3}\left(\frac{\zeta^3}{\pi}\right)^{4/3}4\pi\int_0^\infty r^2e^{-8\zeta r/3}\,dr\\
&=\left(\frac6\pi\right)^{1/3}\frac{\zeta^4}{\pi^{4/3}}\;4\pi\;\frac{2\cdot27}{512\,\zeta^3}
=\frac{27}{64}\left(\frac6{\pi^2}\right)^{1/3}\zeta .
\end{aligned}
\label{eq:X}
\end{equation}
The coefficients of $\zeta$ are $0.6250$ in $J$ and $0.3574$ in $X$. The local potential therefore cancels a fraction $0.572$ of the self-repulsion. Equation~\eqref{eq:diff} becomes
\begin{equation}
\varepsilon(c)-\varepsilon(1)=(1-c)(J-X)=(1-c)\,\kappa\zeta ,
\label{eq:level1}
\end{equation}
which is Eq.~\eqref{eq:result}. The difference is positive for $c<1$, so the level lies above its Hartree--Fock value.

\paragraph{The excitation energy.} Write $i$ for the core orbital and
\begin{equation}
(pq|rs)=\iint\frac{\phi_p(\mathbf r)\phi_q(\mathbf r)\,\phi_r(\mathbf r')\phi_s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'
\label{eq:integrals}
\end{equation}
for real orbitals. For a single transition the adiabatic response equation is $\omega^2=(A-B)(A+B)$ with
\begin{equation}
\begin{aligned}
A&=\varepsilon_a-\varepsilon(c)+(ia|ia)-c\,(ii|aa)+(1-c)\,k_x,\\
B&=(1-c)\,(ia|ia)+(1-c)\,k_x,\\
k_x&=\int\phi^2\phi_a^2\,\frac{\partial v_x}{\partial n_\sigma}\,d^3r .
\end{aligned}
\label{eq:casida}
\end{equation}
Equation~\eqref{eq:vx} gives $\partial v_x/\partial n_\sigma\propto n_\sigma^{-2/3}$, so the integrand of $k_x$ is proportional to $\phi^{2/3}\phi_a^2$. It vanishes as $\phi_a$ moves outward. The integral $(ia|ia)$ vanishes with the overlap density $\phi\phi_a$, and $(ii|aa)$ vanishes as the inverse distance between the two charges. The elements that couple the two spin channels also contain $\phi\phi_a$ and vanish. Then $B=0$ and
\begin{equation}
\omega(c)=\varepsilon_a-\varepsilon(c)=\omega(1)-(1-c)\,\kappa\zeta .
\label{eq:omega1}
\end{equation}

\paragraph{The balancing fraction.} Combining Eqs.~\eqref{eq:ref} and \eqref{eq:omega1} gives
\begin{equation}
\omega(c)-\omega_{\rm ref}=R-(1-c)\,\kappa\zeta .
\label{eq:error}
\end{equation}
The missing relaxation makes the excitation energy too high, and the self-interaction makes it too low. Setting the right-hand side to zero yields $c^{*}=1-R/(\kappa\zeta)$.

\subsection{Second derivation: energy as a function of transferred charge}

This route uses the total energy and the equation of motion of a charge transfer. No potential is constructed, and the Coulomb integral is evaluated in momentum space.

\paragraph{The energy curve.} Let the electron of one spin that starts in $\phi$ occupy the orbital
\begin{equation}
\psi=\sqrt{1-p}\;\phi+\sqrt p\;e^{-i\theta}\phi_a ,\qquad 0\le p\le1 .
\label{eq:psi}
\end{equation}
Its weight in the core is $f=1-p$. For a detached $\phi_a$ the interference term $\phi\phi_a$ vanishes, so the energy does not depend on $\theta$. The kinetic energy, the attraction to the nuclei and the repulsion from all other electrons are linear in $f$; call their sum $fh_0$. The Hartree self-energy is $f^2J/2$. The Fock self-exchange is $-cf^2J/2$. The local exchange energy scales as the density to the power $4/3$ and contributes $-(1-c)\,f^{4/3}G$, where $G=-E_x^{\rm loc}[n_1]$. Apart from a constant,
\begin{equation}
E(f;c)=fh_0+(1-c)\left[\frac{f^2}{2}J-f^{4/3}G\right].
\label{eq:Ef}
\end{equation}
For $c=1$ this is a straight line with slope $h_0$.

\paragraph{Scaling.} The density obeys $n_1(\mathbf r)=\zeta^3g(\zeta\mathbf r)$ with $g(\mathbf r)=e^{-2r}/\pi$. Substituting $\mathbf r\to\mathbf r/\zeta$ in the Coulomb integral gives one factor $\zeta$ from the inverse distance. In $\int n_1^{4/3}d^3r$ the density supplies $\zeta^4$ and the volume element $\zeta^{-3}$. Both $J$ and $G$ are therefore proportional to $\zeta$, and it suffices to evaluate them at $\zeta=1$.

\paragraph{The Coulomb integral.} The Fourier transform of $g$ is
\begin{equation}
F(q)=\int g\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r
=\frac4q\int_0^\infty r\,e^{-2r}\sin(qr)\,dr=\left(1+\frac{q^2}{4}\right)^{-2}.
\label{eq:F}
\end{equation}
The transform of $1/r$ is $4\pi/q^2$, hence
\begin{equation}
\frac J\zeta=\int\frac{d^3q}{(2\pi)^3}\,\frac{4\pi}{q^2}\,F(q)^2
=\frac2\pi\int_0^\infty\frac{dq}{(1+q^2/4)^4}
=\frac4\pi\cdot\frac{5\pi}{32}=\frac58 .
\label{eq:Jq}
\end{equation}

\paragraph{The exchange integral.} Instead of integrating over the radius, sum over density levels. The density $g$ exceeds $s$ inside a sphere of radius $\tfrac12\ln(g_0/s)$, where $g_0=1/\pi$. The volume of this sphere is $V(s)=(\pi/6)\ln^3(g_0/s)$. With $s=g_0e^{-u}$,
\begin{equation}
\begin{aligned}
\int g^{4/3}\,d^3r&=\int_0^{g_0}\frac43\,s^{1/3}\,V(s)\,ds\\
&=\frac{2\pi}{9}\,g_0^{4/3}\int_0^\infty u^3e^{-4u/3}\,du
=\frac{27\pi}{64}\,g_0^{4/3}.
\end{aligned}
\label{eq:layer}
\end{equation}
Equation~\eqref{eq:lsda} then gives
\begin{equation}
\frac G\zeta=\frac34\left(\frac6\pi\right)^{1/3}\frac{27\pi}{64}\,\pi^{-4/3}
=\frac34\cdot\frac{27}{64}\left(\frac6{\pi^2}\right)^{1/3}.
\label{eq:G}
\end{equation}

\paragraph{The level.} By the chain rule, the derivative of the energy with respect to the weight of a fixed orbital is the expectation value of the one-particle operator in that orbital; this is the fixed-orbital form of the Slater--Janak theorem. At full weight
\begin{equation}
\varepsilon(c)=\left.\frac{\partial E}{\partial f}\right|_{f=1}
=h_0+(1-c)\left(J-\frac43G\right)=h_0+(1-c)\,\kappa\zeta .
\label{eq:level2}
\end{equation}
Since $\varepsilon(1)=h_0$, Eq.~\eqref{eq:result} follows. The factor $4/3$ arises from differentiating $f^{4/3}$.

\paragraph{The excitation energy.} Adiabatic TDDFT follows from making the time integral of $L=\langle\psi|i\partial_t|\psi\rangle-E$ stationary. For the orbital of Eq.~\eqref{eq:psi}, normalisation cancels the terms with $\dot p$, and
\begin{equation}
L=p\,\dot\theta-E_{\rm tot}(p),\qquad
\frac{dE_{\rm tot}}{dp}\bigg|_{p\to0}=\varepsilon_a-\frac{\partial E}{\partial f}\bigg|_{f=1}.
\label{eq:L}
\end{equation}
Variation of $\theta$ gives $\dot p=0$, and variation of $p$ gives $\dot\theta=dE_{\rm tot}/dp$. Linear response is the limit $p\to0$, in which the relative phase advances at the rate
\begin{equation}
\omega(c)=\varepsilon_a-h_0-(1-c)\,\kappa\zeta .
\label{eq:omega2}
\end{equation}
This agrees with Eq.~\eqref{eq:omega1}.

\paragraph{The balancing fraction.} At $c=1$ the energy is linear in $f$, so moving the whole electron with frozen orbitals costs $\varepsilon_a-h_0$. Relaxation reduces the cost to $\varepsilon_a-h_0-R$. The initial slope in Eq.~\eqref{eq:omega2} equals this relaxed cost when $(1-c)\kappa\zeta=R$, which again gives $c^{*}=1-R/(\kappa\zeta)$.

\paragraph{Slope and full transfer.} Equation~\eqref{eq:Ef} also gives the core's contribution to the frozen-orbital energy difference for a whole electron. Its self-interaction part is
\begin{equation}
E(1;c)-E(0;c)-h_0=(1-c)\left(\frac J2-G\right)=(1-c)\,\kappa_1\zeta,
\label{eq:full}
\end{equation}
with $\kappa_1=0.0445$. This is less than one fifth of $\kappa$. Within the model, the greater part of the linear-response error thus comes from the curvature of $E(f;c)$: the response reads the slope at $f=1$ instead of the mean slope between $f=0$ and $f=1$.

\subsection{Application to N 1s in NH$_3$}

The nuclear charge is $Z=7$. Let the potential of the valence electrons and of the three protons be constant over the 1s orbital, so that it does not affect the orbital's shape. With $c=1$ the energy of the 1s pair is, apart from a constant,
\begin{equation}
E_{\rm pair}(\zeta)=\zeta^2-2Z\zeta+\frac58\,\zeta .
\label{eq:pair}
\end{equation}
The three terms are the kinetic energy, the attraction to the nucleus and the repulsion $J$ of the two electrons. The minimum lies at $\zeta=Z-5/16=6.6875$. Equation~\eqref{eq:result} then gives a shift of $\kappa\zeta=1.79$ hartree, or $48.7$ eV, for purely local exchange.

For the relaxation energy a model value of $R=16$ eV is assumed. The balancing fraction is $c^{*}=0.671$. Table~\ref{tab:edge} lists the level shift and the edge error of Eq.~\eqref{eq:error}.

\begin{table}[h]
\centering
\caption{Model of N 1s in NH$_3$ with the assumed $R$. Energies in eV.}
\label{tab:edge}
\begin{tabular}{ccc}
\hline
$c$ & $\varepsilon(c)-\varepsilon(1)$ & $\omega(c)-\omega_{\rm ref}$\\
\hline
$0$ & $48.7$ & $-32.7$\\
$1/2$ & $24.3$ & $-8.35$\\
$c^{*}$ & $16$ & $0$\\
$1$ & $0$ & $16$\\
\hline
\end{tabular}
\end{table}

The edge moves with the hybrid fraction at the rate $d\omega/dc=\kappa\zeta$. A change of $c$ by $1/100$ therefore moves the model edge by $0.487$ eV.

The balance does not carry over to another core unless $R/\zeta$ is the same there. If $c^{*}$ is fixed at effective charge $\zeta$ and then used at $\zeta'$ with relaxation energy $R'$, Eq.~\eqref{eq:error} leaves the error
\begin{equation}
\omega(c^{*})-\omega_{\rm ref}=R'-R\,\frac{\zeta'}{\zeta}.
\label{eq:transfer}
\end{equation}
For $\zeta'=\zeta+1$ and $R'=R$ the model error is $-2.39$ eV.

\subsection{What each route assumes}

Both routes assume the hydrogenic shape of Eq.~\eqref{eq:orbital}, orbitals that do not change with $c$, exchange without correlation, no core--valence exchange, and a detached final orbital. Both take $R$ as an input that does not depend on $c$. The proportionality to $\zeta$ rests on the shape being the same for every $\zeta$, and the value of $\kappa$ rests on that shape being exponential.

The first route further assumes that the exchange functional has first and second functional derivatives, so that a local potential and its kernel exist. It uses the spherical symmetry of the density to solve Poisson's equation. It takes the adiabatic response equation as its starting point and needs each kernel element of the transition to vanish.

The second route further assumes that the energy is differentiable in the transferred charge as $p\to0$. It uses the stationary action of adiabatic TDDFT for the two-orbital form of Eq.~\eqref{eq:psi}, and it needs the energy to be independent of the phase $\theta$. Its evaluation of the exchange integral uses the monotonic decrease of the density with radius.